# Optimum effective mass and the density-of-states bottleneck in a ballistic MOSFET

I want the saturation current of a ballistic transistor as a function of the channel's effective mass, at fixed gate overdrive. A light mass makes electrons fast, but it also leaves few states for the gate to fill. I derive the current, locate its maximum, and then check how the answer changes when the mass is anisotropic or the number of valleys varies.

## Premises and conventions

I write $q>0$ for the elementary charge, $m$ for the effective mass, $g_v$ for the number of equivalent valleys and $W$ for the channel width. Current is a positive magnitude, and $J=I/W$ is the current per width. Capacitances are per area. Transport runs along $x$, the width along $y$.

1. The temperature is zero. One subband is occupied, with spin degeneracy 2 and $g_v$ equivalent valleys.
2. The band is parabolic and, until I say otherwise, isotropic: $E=E_1(x)+\hbar^2(k_x^2+k_y^2)/(2m)$. The subband edge $E_1(x)$ has a single maximum $E_{top}$ between source and drain.
3. There is no scattering in the channel. Motion along $x$ is semiclassical, without tunnelling or reflection above the barrier. The contacts absorb every arriving electron and inject electrons with Fermi levels $\mu_S$ and $\mu_D=\mu_S-qV_D$.
4. At the barrier top the gate alone controls the potential, through an insulator capacitance $C_{ox}$. The mobile charge is a sheet at the insulator interface, and any other charge is fixed. The energy offset between the subband edge and the electrostatic energy at the sheet does not change with gate voltage.
5. I compare different masses at the same overdrive $V=V_G-V_T>0$. Here $V_T$ is the gate voltage at which $E_{top}=\mu_S$. A shift of $V_T$ with mass is thereby removed from the comparison.

## Step 1: which states are filled at the barrier top

The potential depends on $x$ alone, so $k_y$ and the energy are conserved. Take an electron at the top with $k_x>0$ and follow it backwards towards the source. Its kinetic energy along $x$ was nowhere smaller than at the top, because $E_1(x)\le E_{top}$. It therefore met no turning point, and it came from the source. By Liouville's theorem its state has the occupation of the source.

The same argument in the other direction shows that states with $k_x<0$ have the occupation of the drain.

I define the filling energy
$$\eta=\mu_S-E_{top}.$$
At zero temperature the source fills all states with $k_x>0$ and kinetic energy below $\eta$. The drain fills none at the top if $\mu_D\le E_{top}$, which means
$$qV_D\ge\eta .$$
This is the saturation condition. The occupied region in $k$-space is then a half disc of radius $k_F=\sqrt{2m\eta}/\hbar$.

## Step 2: density and the one-sided quantum capacitance

Each valley has $2/(2\pi)^2$ states per area of channel and per area of $k$-space, with spin included. In polar coordinates the half disc gives
$$n=\frac{2g_v}{(2\pi)^2}\int_{-\pi/2}^{\pi/2}d\theta\int_0^{k_F}k\,dk
=\frac{g_v}{2\pi^2}\cdot\pi\cdot\frac{k_F^2}{2}
=\frac{g_v m}{2\pi\hbar^2}\,\eta .$$

The density is linear in $\eta$. I collect its slope in a capacitance,
$$C_{Q+}=q^2\frac{dn}{d\eta}=\frac{g_vq^2m}{2\pi\hbar^2}.$$

The plus sign records that half of $k$-space is filled. At $V_D=0$ both halves are filled to the same level, and the equilibrium quantum capacitance is $C_Q=2C_{Q+}$. I keep the two apart, since confusing them would move the optimum mass by a factor of 2.

## Step 3: current at a given filling

The velocity along the channel is $v_x=\hbar k\cos\theta/m$. Summing $qv_x$ over the same half disc,
$$J=\frac{2qg_v}{(2\pi)^2}\int_{-\pi/2}^{\pi/2}\cos\theta\,d\theta\int_0^{k_F}\frac{\hbar k}{m}\,k\,dk
=\frac{qg_v}{2\pi^2}\cdot2\cdot\frac{\hbar k_F^3}{3m}.$$
Inserting $k_F$ gives
$$J=\frac{2qg_v\sqrt{2m}}{3\pi^2\hbar^2}\,\eta^{3/2}.$$

I check this by counting modes. At kinetic energy $u$, the transverse wave numbers of open modes satisfy $|k_y|<\sqrt{2mu}/\hbar$. With spacing $2\pi/W$, their number per width is $g_v\sqrt{2mu}/(\pi\hbar)$, spin not included. Each mode carries $2q/h=q/(\pi\hbar)$ of current per unit energy, spin included. Hence
$$J=\frac{q}{\pi\hbar}\int_0^{\eta}\frac{g_v\sqrt{2mu}}{\pi\hbar}\,du ,$$
and $\int_0^\eta\sqrt u\,du=\tfrac23\eta^{3/2}$ reproduces the result.

Dividing by the charge density yields the mean velocity at the barrier top,
$$\bar v=\frac{J}{qn}=\frac{4}{3\pi}\sqrt{\frac{2\eta}{m}} .$$
At a fixed filling energy a lighter mass thus gives faster electrons but a smaller current: $\bar v$ rises as $m^{-1/2}$ while $n$ falls as $m$. The gate does not hold $\eta$ fixed, however, so I need the electrostatics.

## Step 4: how the gate sets the filling

With an empty channel, the barrier top follows the gate: raising $V_G$ by $\delta V$ lowers $E_{top}$ by $q\,\delta V$. By the definition of $V_T$, the empty-channel value of $\eta$ is $qV$.

Now I add the electron sheet. Its charge $-qn$ is balanced on the gate, which changes the potential of the sheet by $-qn/C_{ox}$. The electron energy rises by $q^2n/C_{ox}$, and so
$$\eta=qV-\frac{q^2n}{C_{ox}} .$$

From Step 2, $q^2n=C_{Q+}\eta$. The equation is linear in $\eta$, with the solution
$$\eta=\frac{qV}{1+x},\qquad x=\frac{C_{Q+}}{C_{ox}} .$$

The overdrive is divided between the filling energy and the insulator. The mobile charge is
$$qn=\frac{C_{Q+}\eta}{q}=\frac{C_{ox}C_{Q+}}{C_{ox}+C_{Q+}}\,V ,$$
which is the charge on two capacitors in series. This is the density-of-states bottleneck: when $C_{Q+}$ is small compared with $C_{ox}$, the charge tends to $C_{Q+}V$, and a thinner insulator no longer raises it in that limit.

Since $\eta<qV$, a drain voltage $V_D\ge V$ is sufficient for saturation at every mass. Premise 4 excludes drain control of the barrier, so $J$ is then independent of $V_D$.

## Step 5: current at fixed overdrive

Substituting $\eta$ into the current gives
$$J=\frac{2qg_v\sqrt{2m}}{3\pi^2\hbar^2}\,
\frac{(qV)^{3/2}}{(1+C_{Q+}/C_{ox})^{3/2}} .$$

The mass appears in the prefactor and in $C_{Q+}$. I replace it by $x$, using
$$m=\frac{2\pi\hbar^2C_{ox}}{g_vq^2}\,x .$$
Then $g_v\sqrt m$ becomes $\sqrt{g_v}\,\hbar\sqrt{2\pi C_{ox}x}/q$, and all mass dependence sits in one function:
$$J=\frac{4}{3\pi^{3/2}}\,\frac{\sqrt{g_vC_{ox}}\,(qV)^{3/2}}{\hbar}\,F(x),
\qquad F(x)=\frac{\sqrt x}{(1+x)^{3/2}} .$$

The two limits explain why a maximum must exist.

- For $x\to0$, $F\to\sqrt x$. The filling energy tends to $qV$, and the current vanishes as $\sqrt m$ because the states run out.
- For $x\to\infty$, $F\to1/x$. The charge tends to $C_{ox}V$, while the filling energy falls as $1/m$. The velocity, proportional to $\sqrt{\eta/m}$, then falls as $1/m$, and so does the current.

## Step 6: the maximum

The logarithmic derivative is
$$\frac{F'}{F}=\frac{1}{2x}-\frac{3}{2(1+x)}=\frac{1-2x}{2x(1+x)} ,$$
so that
$$F'(x)=\frac{1-2x}{2\sqrt x\,(1+x)^{5/2}} .$$

This is positive for $x<1/2$ and negative for $x>1/2$. The stationary point is therefore the global maximum over all positive masses:
$$C_{Q+}=\frac{C_{ox}}{2},\qquad
m_{opt}=\frac{\pi\hbar^2C_{ox}}{g_vq^2} .$$

In terms of the equilibrium quantum capacitance the condition reads $C_Q=C_{ox}$. The overdrive does not enter $m_{opt}$, because $n$ is linear in $\eta$ and the voltage division is the same at every $V$.

At the optimum,
$$\eta=\tfrac23\,qV,\qquad qn=\tfrac13\,C_{ox}V .$$
Two thirds of the overdrive fill the band, and one third drops across the insulator. With $F(1/2)=2/(3\sqrt3)$, the peak current is
$$J_{max}=\frac{8}{9\sqrt3\,\pi^{3/2}}\,
\frac{\sqrt{g_vC_{ox}}\,(qV)^{3/2}}{\hbar} .$$

The scaling follows directly. At fixed $C_{ox}$ and $V$, the peak grows as $\sqrt{g_v}$ if the mass is re-optimised, which requires $m_{opt}\propto1/g_v$. At fixed $g_v$, a larger $C_{ox}$ moves the optimum to a heavier mass in direct proportion, and the peak grows as $\sqrt{C_{ox}}$.

## Step 7: how sharp the maximum is

I measure the distance from the optimum by $s=\ln(m/m_{opt})$, so $x=e^s/2$. Then
$$\ln F=\frac s2-\frac32\ln\!\left(1+\frac{e^s}{2}\right)+\text{constant}.$$
The first derivative vanishes at $s=0$. The second is $-\tfrac32\,x/(1+x)^2$, which equals $-1/3$ at $x=1/2$. Therefore
$$\frac{J}{J_{max}}=1-\frac{s^2}{6}+O(s^3).$$

From the full function, doubling the optimum mass leaves a fraction 0.919 of the peak current, and halving it leaves 0.930.

## Step 8: what is being held fixed

The condition $x=1/2$ belongs to a particular variation: the isotropic mass changes and $g_v$ stays put. I test this by letting the masses along $x$ and $y$ differ. All valleys are still equivalent, with principal axes along the transport and width directions.

The occupied region is now a half ellipse with semi-axes $K_x=\sqrt{2m_x\eta}/\hbar$ and $K_y=\sqrt{2m_y\eta}/\hbar$. I cut it into strips at $k_y=K_y\sin\theta$, each with $k_x$ running from 0 to $K_x\cos\theta$. The density is
$$n=\frac{2g_v}{(2\pi)^2}\int_{-\pi/2}^{\pi/2}K_xK_y\cos^2\theta\,d\theta
=\frac{g_v\sqrt{m_xm_y}}{2\pi\hbar^2}\,\eta .$$
For the current, each strip contributes $\int(\hbar k_x/m_x)\,dk_x=\hbar K_x^2\cos^2\theta/(2m_x)=(\eta/\hbar)\cos^2\theta$. Hence
$$J=\frac{2qg_v}{(2\pi)^2}\int_{-\pi/2}^{\pi/2}K_y\,\frac{\eta}{\hbar}\cos^3\theta\,d\theta
=\frac{2qg_v\sqrt{2m_y}}{3\pi^2\hbar^2}\,\eta^{3/2} .$$

The transport mass has dropped out of the current at fixed $\eta$. It acts through $C_{Q+}\propto g_v\sqrt{m_xm_y}$. With $\eta=qV/(1+x)$ as before, four variations give different answers.

- **Both masses scaled at a fixed ratio.** Here $x\propto m_y$ and $J\propto F(x)$. The optimum remains $x=1/2$.
- **Transport mass alone.** Here $J\propto(1+x)^{-3/2}$, which rises steadily as $m_x$ decreases. There is no optimum at a finite mass.
- **Width mass alone.** Here $x\propto\sqrt{m_y}$, so $J\propto G(x)=x/(1+x)^{3/2}$.
- **Valley number alone, treated as continuous.** Here $x\propto g_v$, and $J\propto G(x)$ again.

For the last two,
$$G'(x)=\frac{2-x}{2(1+x)^{5/2}} ,$$
so the maximum lies at $x=2$. Adding valleys at fixed masses raises the current up to $C_{Q+}=2C_{ox}$ and lowers it beyond. The $\sqrt{g_v}$ law is thus a statement about re-optimised channels and does not describe adding valleys to a given band.

## Numerical illustration: an equivalent oxide thickness of half a nanometre

I take a model silicon channel with $g_v=$ 2 occupied valleys and an equivalent oxide thickness of 0.5 nm. The isotropic mass is the free variable, so the results belong to the model. The thickness refers to an oxide of assumed relative permittivity 3.9, and the capacitance is that permittivity times $\varepsilon_0$ divided by the thickness:

$C_{ox}=$ 0.0691 F/m².

The optimum mass follows from Step 6:

$m_{opt}/m_e=$ 0.0516, with $m_e$ the free-electron mass.

I set the overdrive to 0.3 V and the drain voltage to 0.5 V. The drain voltage exceeds the overdrive, so every mass is in saturation. For comparison I add one lighter and one heavier assumed mass.

| $m/m_e$ | $C_{Q+}/C_{ox}$ | $\eta$ (eV) | $n$ (cm⁻²) | $\bar v$ (m/s) | $J$ (A/m) |
|---|---|---|---|---|---|
| 0.01 | 0.0969 | 0.273 | 1.14 × 10¹² | 1.32 × 10⁶ | 2410 |
| 0.0516 | 0.500 | 0.200 | 4.31 × 10¹² | 4.96 × 10⁵ | 3420 |
| 0.2 | 1.94 | 0.102 | 8.53 × 10¹² | 1.80 × 10⁵ | 2460 |

The light channel has the highest velocity and the lowest density; the heavy one has the reverse. Their currents are fractions 0.704 and 0.718 of the peak, which the closed formula puts at 3420 A/m.